**Boxcar peak height and trap density from a capacitance transient**

For a transient $C(t)=C_\infty-D\,e^{-et}$ sampled at $t_1$ and $t_2=rt_1$, the largest signal is $S_{\max}=D\,(r-1)\,r^{-r/(r-1)}$, where $D$ is the full transient and $e$ the emission rate. The program asserts this height and the peak position $e=\ln r/(t_2-t_1)$ by numerical maximization for five ratios and two time scales, and repeats the comparison in a temperature scan for $r=10$. At that ratio the height is 0.6968 and the multiplier 1.4351. The program also solves the fixed-voltage depletion condition of a model silicon diode and treats the resulting peak as data. This diode has the same sharp region edges as the formula for $G$, so the comparison does not test that assumption. It asserts that the boxcar factor and the active-region factor $G$ together recover the trap density within 3%, and within 0.1% for a trap-to-donor ratio of $10^{-4}$. The output shows $4.31\times10^{12}$ cm$^{-3}$ uncorrected, $6.18\times10^{12}$ cm$^{-3}$ with the boxcar factor alone, and $1.006\times10^{13}$ cm$^{-3}$ with both, against a true value of $1.00\times10^{13}$ cm$^{-3}$. The last lines give simple estimates for effects left out of the model, such as gate width, incomplete filling and tunnelling. The tunnelling figure, a 2.25% faster rate, comes from an exponential formula and is not an upper bound: a barrier integral for phonon-assisted tunnelling gives about 72% at the same field and mass. The $kT/q$ figure corrects only the two voltages; correcting the edge layer as well raises $G$ by about 2%.

## Check in Python

```python
"""
Boxcar (two-point) sampling of a capacitance transient in a junction.
Result under test: for C(t) = C_inf - D exp(-e t), sampled at t1 and t2 = r t1,
the largest value of [C(t2) - C(t1)]/D over all emission rates e is
(r - 1) r^(-r/(r-1)), reached at e = ln(r)/(t2 - t1).
For r = 10 the height is 0.6968 and its inverse 1.435.
Also tested: the active-region factor G in D/C_inf = G N_T/(2 N_D), where
N_T is the trap density and N_D the donor density.
All internal quantities are in SI units; energies are in joules.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq, minimize_scalar

q, kB, h, hbar = const.e, const.k, const.h, const.hbar
m0, eps0 = const.m_e, const.epsilon_0


def locate_peak(func, low, high, points=401):
    """Coarse scan followed by bounded refinement: position and height."""
    grid = np.linspace(low, high, points)
    values = np.array([func(x) for x in grid])
    i = int(np.argmax(values))
    assert 0 < i < points - 1
    fit = minimize_scalar(lambda x: -func(x), method="bounded",
                          bounds=(grid[i - 1], grid[i + 1]),
                          options={"xatol": 1e-9})
    return fit.x, -fit.fun


def boxcar(rate, t1, t2):
    return np.exp(-rate * t1) - np.exp(-rate * t2)


def height_formula(r):
    return (r - 1) * r ** (-r / (r - 1))


# Peak height and position for several ratios and time scales
ratios = [2.0, 5.0, 10.0, 20.0, 100.0]
heights = {}
for r in ratios:
    for start in (1e-3, 0.2):
        u, top = locate_peak(lambda x: boxcar(np.exp(x), start, r * start),
                             np.log(1e-4 / start), np.log(5 / start))
        assert abs(top - height_formula(r)) < 1e-9
        assert abs(np.exp(u) * (r - 1) * start / np.log(r) - 1) < 1e-5
    heights[r] = top
scan = boxcar(np.logspace(-4, 1, 3000), 1.0, 10.0)
assert np.count_nonzero(np.diff(np.sign(np.diff(scan)))) == 1
height10 = heights[10.0]
factor10 = 1 / height10
assert f"{height10:.3f}" == "0.697" and f"{factor10:.2f}" == "1.44"
assert f"{1 / round(height10, 3):.2f}" == "1.43"

# Round example parameters for an electron trap in n-type silicon
t1, t2, pulse, gate = 1e-3, 10e-3, 20e-3, 0.1e-3
depth, sigma = 0.45 * q, 1e-15 * 1e-4
ND, NT = 1e15 * 1e6, 1e13 * 1e6
V_built, V_reverse, area = 0.6, 5.0, 1e-6
eps_r, m_dos, m_cond = 11.7, 1.08, 0.26
donor_depth = 0.045 * q
eps = eps_r * eps0
V_total = V_built + V_reverse


def band_density(T):
    return 2 * (2 * np.pi * m_dos * m0 * kB * T / h**2) ** 1.5


def thermal_speed(T):
    return np.sqrt(3 * kB * T / (m_cond * m0))


def emission_rate(T):
    return sigma * thermal_speed(T) * band_density(T) * np.exp(-depth / (kB * T))


# Effective density of states against the Boltzmann-weighted level density
T_test = 250.0
dos_prefactor = 4 * np.pi * (2 * m_dos * m0) ** 1.5 / h**3
energy_integral = quad(lambda x: np.sqrt(x) * np.exp(-x), 0, 60)[0]
Nc_direct = dos_prefactor * (kB * T_test) ** 1.5 * energy_integral
assert abs(Nc_direct / band_density(T_test) - 1) < 1e-6

# Temperature scan with a constant transient amplitude
T_peak, height_T = locate_peak(lambda T: boxcar(emission_rate(T), t1, t2), 200, 300)
rate_peak = np.log(t2 / t1) / (t2 - t1)
assert abs(height_T - height10) < 1e-9
assert abs(emission_rate(T_peak) / rate_peak - 1) < 1e-5


def width(voltage):
    return np.sqrt(2 * eps * voltage / (q * ND))


def fermi_above_trap(T):
    return depth - kB * T * np.log(band_density(T) / ND)


def edge_layer(T):
    return np.sqrt(2 * eps * fermi_above_trap(T) / (q**2 * ND))


def region_factor(T, shift=0.0):
    WR, WP, L = width(V_total - shift), width(V_built - shift), edge_layer(T)
    return ((WR - L) ** 2 - (WP - L) ** 2) / WR**2


def solve_width(fraction, T, traps):
    """Depletion width at fixed bias; fraction = filling of the active region."""
    L = edge_layer(T)
    inner = width(V_built) - L

    def mismatch(W):
        trapped = fraction * ((W - L) ** 2 - inner**2) + W**2 - (W - L) ** 2
        return (ND * W**2 - traps * trapped) / (2 * eps * V_total / q) - 1

    W0 = width(V_total)
    return brentq(mismatch, 0.8 * W0, 1.3 * W0, xtol=1e-20, rtol=1e-14)


# Double integration of the charge must return the total potential drop
W_check = solve_width(0.5, T_peak, 0.1 * ND)
L_peak = edge_layer(T_peak)
x = np.linspace(0, W_check, 40001)
filled = np.where(x > W_check - L_peak, 1.0,
                  np.where(x > width(V_built) - L_peak, 0.5, 0.0))
charge = q * (ND - 0.1 * ND * filled)
integral = cumulative_trapezoid(charge, x, initial=0)
field = (integral[-1] - integral) / eps
assert abs(trapezoid(field, x) / V_total - 1) < 1e-4


def capacitance(fraction, T, traps):
    return eps * area / solve_width(fraction, T, traps)


def simulated_signal(T, traps):
    e = emission_rate(T)
    return (capacitance(np.exp(-e * t2), T, traps)
            - capacitance(np.exp(-e * t1), T, traps))


def analyse(traps):
    T_max, signal = locate_peak(lambda T: simulated_signal(T, traps), 200, 300)
    C_inf = capacitance(0.0, T_max, traps)
    full = C_inf - capacitance(1.0, T_max, traps)
    raw = 2 * ND * signal / C_inf
    return T_max, signal, C_inf, full, raw


G = region_factor(T_peak)
dilute = 1e-4 * ND
raw_dilute = analyse(dilute)[-1]
error_dilute = raw_dilute * factor10 / G / dilute - 1
assert abs(error_dilute) < 1e-3
T_sim, signal, C_inf, full, raw = analyse(NT)
boxcar_only = raw * factor10
both = boxcar_only / G
assert abs(signal / full - height10) < 0.005
assert abs(both / NT - 1) < 0.03
assert abs(boxcar_only / NT - 1) > 0.2

# Simple estimates for neglected effects


def gate_average(rate, centre):
    return quad(lambda t: np.exp(-rate * t), centre - gate / 2,
                centre + gate / 2)[0] / gate


_, gated = locate_peak(lambda u: gate_average(np.exp(u), t1)
                       - gate_average(np.exp(u), t2), np.log(20), np.log(3000))
gate_change = gated / height10 - 1
assert abs(gate_change) < 1e-3
capture_time = 1 / (sigma * thermal_speed(T_peak) * ND)
unfilled = np.exp(-2 * rate_peak * pulse)
occupied_ratio = 2 * ND / band_density(T_peak) * np.exp(donor_depth / (kB * T_peak))
ionised = (-1 + np.sqrt(1 + 4 * occupied_ratio)) / (2 * occupied_ratio)
G_thermal = region_factor(T_peak, kB * T_peak / q)
F_max = 2 * V_total / width(V_total)
tunnel_time = hbar / (2 * kB * T_peak)
tunnel_gain = np.exp((q * F_max) ** 2 * tunnel_time**3
                     / (3 * m_cond * m0 * hbar)) - 1
tunnel_loss = 1 - boxcar(rate_peak * (1 + tunnel_gain), t1, t2) / height10

print("BOXCAR PEAK")
for r in ratios:
    print(f"ratio {r:.0f}: height/full {heights[r]:.4f}, multiplier {1/heights[r]:.4f}")
print(f"ratio 10, first sample exp(-e t1): {np.exp(-rate_peak*t1):.4f}")
print(f"ratio 10, second sample exp(-e t2): {np.exp(-rate_peak*t2):.4f}")
print(f"inverse of the rounded height: {1/round(height10, 3):.4f}")
print("INPUTS")
print(f"t1, t2, pulse, gate: {t1*1e3:.1f}, {t2*1e3:.1f}, {pulse*1e3:.1f}, {gate*1e3:.1f} ms")
print(f"trap depth: {depth/q:.2f} eV; cross-section: {sigma*1e4:.1e} cm2")
print(f"donor density: {ND/1e6:.2e} cm-3; trap density: {NT/1e6:.2e} cm-3")
print(f"built-in potential: {V_built:.1f} V; reverse bias: {V_reverse:.1f} V")
print(f"area: {area*1e6:.1f} mm2; relative permittivity: {eps_r:.1f}")
print(f"masses, state density and speed: {m_dos:.2f}, {m_cond:.2f} m_e")
print(f"donor depth: {donor_depth/q*1e3:.0f} meV")
print("PEAK AND ACTIVE REGION")
print(f"emission rate at peak: {rate_peak:.1f} s-1")
print(f"peak temperature, constant amplitude: {T_peak:.2f} K")
print(f"peak temperature, simulated diode: {T_sim:.2f} K")
print(f"band density at peak: {band_density(T_peak)/1e6:.3e} cm-3")
print(f"thermal speed at peak: {thermal_speed(T_peak)*100:.3e} cm/s")
print(f"Fermi level above trap in bulk: {fermi_above_trap(T_peak)/q:.4f} eV")
print(f"width under reverse bias: {width(V_total)*1e6:.3f} um")
print(f"width during pulse: {width(V_built)*1e6:.3f} um")
print(f"edge layer: {L_peak*1e6:.3f} um")
print(f"region factor G: {G:.4f}; 1/G: {1/G:.3f}")
print(f"combined multiplier: {factor10/G:.3f}")
print("SIMULATED MEASUREMENT")
print(f"steady capacitance: {C_inf*1e12:.3f} pF")
print(f"full transient: {full*1e15:.2f} fF")
print(f"peak signal: {signal*1e15:.2f} fF")
print(f"peak signal/full transient: {signal/full:.4f}")
print(f"uncorrected density: {raw/1e6:.3e} cm-3")
print(f"boxcar-corrected density: {boxcar_only/1e6:.3e} cm-3")
print(f"density with both corrections: {both/1e6:.3e} cm-3")
print(f"remaining error: {(both/NT-1)*100:.2f} %")
print(f"remaining error at N_T/N_D = {dilute/ND:.0e}: {error_dilute*100:.4f} %")
print("NEGLECTED EFFECTS")
print(f"gate width, change of height: {gate_change*100:.4f} %")
print(f"capture time in neutral bulk: {capture_time*1e9:.1f} ns")
print(f"unfilled remainder at pulse edge: {unfilled:.1e}")
print(f"donors not ionised in bulk: {(1-ionised)*100:.3f} %")
print(f"kT/q in voltage, change of G: {(G_thermal/G-1)*100:.2f} %")
print(f"largest field: {F_max/1e8:.4f} MV/cm")
print(f"tunnelling, exponential formula at largest field, rate increase: {tunnel_gain*100:.2f} %")
print(f"height loss for that rate offset: {tunnel_loss*100:.4f} %")
print("checks complete")
```

Output:

```
BOXCAR PEAK
ratio 2: height/full 0.2500, multiplier 4.0000
ratio 5: height/full 0.5350, multiplier 1.8692
ratio 10: height/full 0.6968, multiplier 1.4351
ratio 20: height/full 0.8114, multiplier 1.2324
ratio 100: height/full 0.9450, multiplier 1.0582
ratio 10, first sample exp(-e t1): 0.7743
ratio 10, second sample exp(-e t2): 0.0774
inverse of the rounded height: 1.4347
INPUTS
t1, t2, pulse, gate: 1.0, 10.0, 20.0, 0.1 ms
trap depth: 0.45 eV; cross-section: 1.0e-15 cm2
donor density: 1.00e+15 cm-3; trap density: 1.00e+13 cm-3
built-in potential: 0.6 V; reverse bias: 5.0 V
area: 1.0 mm2; relative permittivity: 11.7
masses, state density and speed: 1.08, 0.26 m_e
donor depth: 45 meV
PEAK AND ACTIVE REGION
emission rate at peak: 255.8 s-1
peak temperature, constant amplitude: 245.75 K
peak temperature, simulated diode: 245.89 K
band density at peak: 2.088e+19 cm-3
thermal speed at peak: 2.073e+07 cm/s
Fermi level above trap in bulk: 0.2394 eV
width under reverse bias: 2.691 um
width during pulse: 0.881 um
edge layer: 0.556 um
region factor G: 0.6147; 1/G: 1.627
combined multiplier: 2.334
SIMULATED MEASUREMENT
steady capacitance: 38.425 pF
full transient: 118.88 fF
peak signal: 82.80 fF
peak signal/full transient: 0.6964
uncorrected density: 4.310e+12 cm-3
boxcar-corrected density: 6.184e+12 cm-3
density with both corrections: 1.006e+13 cm-3
remaining error: 0.61 %
remaining error at N_T/N_D = 1e-04: 0.0134 %
NEGLECTED EFFECTS
gate width, change of height: 0.0027 %
capture time in neutral bulk: 48.2 ns
unfilled remainder at pulse edge: 3.6e-05
donors not ionised in bulk: 0.080 %
kT/q in voltage, change of G: 0.11 %
largest field: 0.0416 MV/cm
tunnelling, exponential formula at largest field, rate increase: 2.25 %
height loss for that rate offset: 0.0163 %
checks complete
```
